# Stern's Polarizability of the Two-Dimensional Electron Gas and Its Plasmon: test program

```python
# Result under test: polarizability Pi = -chi0 of the 2D electron gas (T = 0),
#   Pi(q, i w) = N0 * (1 - Re sqrt((z + i u)^2 - 1) / z),
# its static plateau Pi = N0 for q <= 2 kF, and the RPA plasmon
#   W^2 = q^2 kF^2 R^2 (1/(R^2 - 1) + z^2)  ->  2 pi n q  at small q.
# Hartree atomic units. q: wavevector, w: imaginary frequency, W: real one,
# kF: Fermi wavevector, n: density, N0 = 1/pi: density of states (two spins),
# z = q/(2 kF), u = w/(q kF), nu = W/(q kF), R = 1 + q/qs, qs = 2 pi N0.
# Reference side: integral of (f_k - f_{k+q}) / (frequency + e_k - e_{k+q})
# in Cartesian strips; the energy difference depends only on k along q.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

N0 = 1 / np.pi
qs = 2 * np.pi * N0


def pi_definition(q, freq, kF):
    """Pi from the defining integral; freq is complex (i*w) or real (W)."""
    def chord(k):
        return 2 * np.sqrt(max(kF * kF - k * k, 0.0))

    def integrand(k):
        return (chord(k) - chord(k + q)) / (freq - q * k - q * q / 2)

    cuts = sorted([-kF - q, -kF, -q / 2, kF - q, kF])
    total = 0j
    for lo, hi in zip(cuts[:-1], cuts[1:]):
        if hi - lo < 1e-12:
            continue
        opts = dict(epsabs=1e-11, epsrel=1e-10, limit=200)
        total += quad(lambda k: complex(integrand(k)).real, lo, hi, **opts)[0]
        if complex(freq).imag != 0:
            total += 1j * quad(lambda k: complex(integrand(k)).imag,
                               lo, hi, **opts)[0]
    return -2 * total / (2 * np.pi) ** 2


def pi_closed(q, w, kF):
    z, u = q / (2 * kF), w / (q * kF)
    X, Y = z * z - u * u - 1, 2 * z * u
    return N0 * (1 - np.sqrt((X + np.hypot(X, Y)) / 2) / z)


def pi_static(q, kF):
    z = q / (2 * kF)
    return N0 if z <= 1 else N0 * (1 - np.sqrt(1 - 1 / z**2))


def pi_above_continuum(q, W, kF):
    z, nu = q / (2 * kF), W / (q * kF)
    A, B = np.sqrt((nu + z)**2 - 1), np.sqrt((nu - z)**2 - 1)
    return N0 * (1 - (A - B) / (2 * z))


def plasmon_closed(q, kF):
    z, R = q / (2 * kF), 1 + q / qs
    return q * kF * R * np.sqrt(1 / (R * R - 1) + z * z)


def eps_definition(q, W, kF):
    return 1 + 2 * np.pi / q * pi_definition(q, W, kF).real


def pair_edge(q, kF):
    return q * kF + q * q / 2


def plasmon_root(q, kF):
    lo = pair_edge(q, kF) * (1 + 1e-6)
    hi = 3 * (pair_edge(q, kF) + kF * np.sqrt(q))
    return brentq(lambda W: eps_definition(q, W, kF), lo, hi, xtol=1e-12)


rs = 2.0
n = 1 / (np.pi * rs**2)
kF = np.sqrt(2 * np.pi * n)
print(f"r_s = {rs:.1f} bohr, density n = {n:.6f} bohr^-2")
print(f"kF = {kF:.6f} bohr^-1, Fermi energy = {kF**2/2:.6f} hartree")
print(f"N0 = {N0:.6f} hartree^-1 bohr^-2, qs = {qs:.4f} bohr^-1")

# Angular integral, including b larger than Re a
for a, b in [(0.5 + 0.3j, 0.2), (0.5 + 0.3j, 1.4), (0.1 + 0.6j, 0.9)]:
    re = quad(lambda t: (1 / (a + b * np.cos(t))).real, 0, np.pi)[0]
    im = quad(lambda t: (1 / (a + b * np.cos(t))).imag, 0, np.pi)[0]
    formula = 2 * np.pi / (np.sqrt(a - b) * np.sqrt(a + b))
    assert abs(2 * (re + 1j * im) - formula) < 1e-7

# One value with its intermediates
q, w = kF, 0.5 * kF**2
z, u = q / (2 * kF), w / (q * kF)
X, Y = z * z - u * u - 1, 2 * z * u
root = np.sqrt((X + np.hypot(X, Y)) / 2)
print(f"Sample q = {q:.6f} bohr^-1, w = {w:.6f} hartree")
print(f"  z = {z:.4f}, u = {u:.4f}, X = {X:.4f}, Y = {Y:.4f}")
print(f"  Re root = {root:.6f}, Pi/N0 = {pi_closed(q, w, kF)/N0:.6f}")

print("Imaginary frequency: q/kF, w/kF^2, Pi/N0 closed, Pi/N0 integral")
for qr, wr in [(0.5, 0.1), (0.5, 1.0), (1.0, 0.5), (2.0, 0.5), (3.0, 2.0)]:
    closed = pi_closed(qr * kF, wr * kF**2, kF)
    direct = pi_definition(qr * kF, 1j * wr * kF**2, kF)
    assert abs(closed - direct) < 1e-7
    print(f"  {qr:.1f}  {wr:.1f}  {closed/N0:.6f}  {direct.real/N0:.6f}")

print("Static: q/kF, Pi/N0 closed, Pi/N0 integral")
for qr in [0.5, 1.0, 1.9, 2.0, 2.02, 2.5, 3.0]:
    direct = pi_definition(qr * kF, 0.0, kF).real
    closed = pi_static(qr * kF, kF)
    # looser at 2 kF: inverse-square-root endpoint singularity
    assert abs(direct - closed) < 2e-6
    print(f"  {qr:.2f}  {closed/N0:.6f}  {direct/N0:.6f}")
for other_kF in [0.3, 2.0]:
    assert abs(pi_definition(other_kF, 0.0, other_kF).real - N0) < 1e-6

# Small q at fixed u, and high imaginary frequency
u = 0.7
q = 0.01 * kF
limit_direct = pi_definition(q, 1j * u * q * kF, kF).real / N0
limit_formula = 1 - u / np.sqrt(1 + u * u)
assert abs(limit_direct - limit_formula) < 1e-4
print(f"q = 0.01 kF, u = {u}: Pi/N0 integral = {limit_direct:.6f}")
print(f"  small-q formula = {limit_formula:.6f}")
q = 0.2
w = 40 * q * kF
ratio = pi_definition(q, 1j * w, kF).real * w**2 / (n * q**2)
assert abs(ratio - 1) < 1e-3
print(f"q = 0.2 bohr^-1, u = 40: Pi w^2/(n q^2) = {ratio:.6f}")

# Continuation to real frequency above the pair continuum
for q, factor in [(0.3, 1.2), (0.8, 1.1), (2.0, 1.5)]:
    W = factor * pair_edge(q, kF)
    assert abs(pi_definition(q, W, kF).real
               - pi_above_continuum(q, W, kF)) < 1e-7

print("Plasmon energies in hartree, q in bohr^-1:")
print("  q, numerical root, full formula, sqrt law, two-term, pair edge")
for q in [0.02, 0.1, 0.3, 0.6, 0.9]:
    numeric, full = plasmon_root(q, kF), plasmon_closed(q, kF)
    assert abs(numeric - full) < 1e-6
    law = np.sqrt(2 * np.pi * n * q)
    two = np.sqrt(2 * np.pi * n * q + 0.75 * kF**2 * q**2)
    print(f"  {q:.2f}  {numeric:.6f}  {full:.6f}  {law:.6f}  {two:.6f}"
          f"  {pair_edge(q, kF):.6f}")
    if q == 0.02:
        assert abs(numeric / law - 1) < 0.01
        slope = (numeric**2 - law**2) / (kF * q)**2
        assert abs(slope - 0.75) < 0.003
        print(f"    (W^2 - 2 pi n q)/(kF q)^2 = {slope:.5f}")

# Series of the full dispersion
x, k = sp.symbols("x k", positive=True)
Rs = 1 + x / 2
W2 = sp.cancel(x**2 * k**2 * Rs**2 * (1 / (Rs**2 - 1) + x**2 / (4 * k**2)))
for order, expected in [(1, k**2), (2, 3 * k**2 / 4), (3, k**2 / 16)]:
    coefficient = sp.diff(W2, x, order).subs(x, 0) / sp.factorial(order)
    assert sp.simplify(coefficient - expected) == 0

# Where the plasmon meets the pair continuum
q_end = brentq(lambda q: q / (2 * kF) * ((1 + q / qs)**2 - 1) - 1, 1e-3, 10)
inside = eps_definition(0.98 * q_end, pair_edge(0.98 * q_end, kF)
                        * (1 + 1e-7), kF)
beyond = eps_definition(1.02 * q_end, pair_edge(1.02 * q_end, kF)
                        * (1 + 1e-7), kF)
assert inside < 0 < beyond
assert abs(plasmon_closed(q_end, kF) - pair_edge(q_end, kF)) < 1e-9
print(f"Plasmon meets continuum at q = {q_end:.6f} bohr^-1")
print(f"  energy there = {plasmon_closed(q_end, kF):.6f} hartree")
print(f"  epsilon at edge: {inside:.4f} (0.98 q_end), "
      f"{beyond:.4f} (1.02 q_end)")

hartree_eV = pc["Hartree energy in eV"][0]
bohr_nm = pc["Bohr radius"][0] * 1e9
print(f"q = 0.10 bohr^-1 = {0.1/bohr_nm:.4f} nm^-1")
print(f"  plasmon energy = {plasmon_closed(0.1, kF)*hartree_eV:.4f} eV")
print("PASS")
```

Running it gives:

```
r_s = 2.0 bohr, density n = 0.079577 bohr^-2
kF = 0.707107 bohr^-1, Fermi energy = 0.250000 hartree
N0 = 0.318310 hartree^-1 bohr^-2, qs = 2.0000 bohr^-1
Sample q = 0.707107 bohr^-1, w = 0.250000 hartree
  z = 0.5000, u = 0.5000, X = -1.0000, Y = 0.5000
  Re root = 0.242934, Pi/N0 = 0.514132
Imaginary frequency: q/kF, w/kF^2, Pi/N0 closed, Pi/N0 integral
  0.5  0.1  0.797975  0.797975
  0.5  1.0  0.104464  0.104464
  1.0  0.5  0.514132  0.514132
  2.0  0.5  0.530218  0.530218
  3.0  2.0  0.188733  0.188733
Static: q/kF, Pi/N0 closed, Pi/N0 integral
  0.50  1.000000  1.000000
  1.00  1.000000  1.000000
  1.90  1.000000  1.000000
  2.00  1.000000  1.000000
  2.02  0.859629  0.859629
  2.50  0.400000  0.400000
  3.00  0.254644  0.254644
q = 0.01 kF, u = 0.7: Pi/N0 integral = 0.426534
  small-q formula = 0.426538
q = 0.2 bohr^-1, u = 40: Pi w^2/(n q^2) = 0.999519
Plasmon energies in hartree, q in bohr^-1:
  q, numerical root, full formula, sqrt law, two-term, pair edge
  0.02  0.100749  0.100749  0.100000  0.100747  0.014342
    (W^2 - 2 pi n q)/(kF q)^2 = 0.75145
  0.10  0.231966  0.231966  0.223607  0.231840  0.075711
  0.30  0.432681  0.432681  0.387298  0.428661  0.257132
  0.60  0.704007  0.704007  0.547723  0.659545  0.604264
  0.90  1.056981  1.056981  0.670820  0.868188  1.041396
Plasmon meets continuum at q = 1.057586 bohr^-1
  energy there = 1.307071 hartree
  epsilon at edge: -0.0368 (0.98 q_end), 0.0356 (1.02 q_end)
q = 0.10 bohr^-1 = 1.8897 nm^-1
  plasmon energy = 6.3121 eV
PASS
```
